# Wall height for trapping inclined dislocations in a trench: a program that tests the result

```python
"""Geometric trapping of threading dislocations in a trench.

Result under test: every dislocation that rises from the bottom and stays
on one {111} plane containing the trench axis [1-10] meets a side wall
if and only if
wall height >= width * tan(theta) = sqrt(2) * width, theta = 54.7 degrees.
Symbols: width = trench width (nm), theta = angle between {111} and (001),
across / along / up = unit vectors of the trench in cubic crystal axes.
Heights are measured from the bottom interface, in nm.
"""
import numpy as np
from scipy.optimize import brentq

width = 100.0
length = 10000.0
across = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
along = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
up = np.array([0.0, 0.0, 1.0])


def hit_height(direction, start, span=width, axis=across):
    """Height at which a straight rising line meets a wall of the trench."""
    direction = np.asarray(direction, dtype=float)
    speed = direction @ axis
    if abs(speed) < 1e-12:
        return np.inf
    distance = span - start if speed > 0 else -start
    return distance * (direction @ up) / speed


def worst_height(direction, span=width, axis=across):
    """Largest wall-hit height over starts from one wall to the other."""
    return max(hit_height(direction, s, span, axis)
               for s in np.linspace(0.0, span, 101))


# Angle of the plane, from two lattice vectors lying in it
normal = np.cross([1, -1, 0], [1, 0, 1]).astype(float)
cos_theta = abs(normal @ up) / np.linalg.norm(normal)
theta = np.arccos(cos_theta)
critical = width * np.tan(theta)
assert abs(np.tan(theta) - np.sqrt(2)) < 1e-12

# Survey of all four {111} planes and their rising lines
rising_110 = [(1, 0, 1), (-1, 0, 1), (0, 1, 1), (0, -1, 1)]
parallel_steepest, crossing_steepest, all_110 = [], [], []
for a in (1, -1):
    for b in (1, -1):
        n = np.array([a, b, 1])
        steepest = 3 * up - n
        assert abs(steepest @ n) < 1e-12
        contains_axis = abs(n @ along) < 1e-12
        group = parallel_steepest if contains_axis else crossing_steepest
        group.append(steepest)
        lines = [d for d in rising_110 if n @ np.array(d) == 0]
        assert len(lines) == 2
        all_110 += [worst_height(d) for d in lines]
assert len(parallel_steepest) == 2 and len(crossing_steepest) == 2
worst_parallel = [worst_height(d) for d in parallel_steepest]
assert np.allclose(worst_parallel, critical, rtol=1e-12)
assert np.allclose(all_110, critical, rtol=1e-12)
assert all(np.isinf(worst_height(d)) for d in crossing_steepest)
end_wall = max(worst_height(d, length, along) for d in crossing_steepest)
assert abs(end_wall - np.sqrt(2) * length) < 1e-6

# Random curved paths: is the wall height independent of the path?
rng = np.random.default_rng(7)


def curved_hit(level_vector, rising_vector, start):
    """First wall contact of a random rising path inside a lattice plane."""
    steps = (rng.normal(0, 2, (4000, 1)) * np.array(level_vector, float)
             + rng.uniform(0, 1, (4000, 1)) * np.array(rising_vector, float))
    path = np.vstack([start * across, start * across + np.cumsum(steps, 0)])
    x, z = path @ across, path @ up
    outside = np.flatnonzero((x > width) | (x < 0))
    assert outside.size > 0
    k = outside[0]
    wall = width if x[k] > width else 0.0
    part = (wall - x[k - 1]) / (x[k] - x[k - 1])
    return z[k - 1] + part * (z[k] - z[k - 1])


middle = width / 2
curved_parallel = np.array([curved_hit((1, -1, 0), (1, 0, 1), middle)
                            for _ in range(40)])
curved_crossing = np.array([curved_hit((1, 1, 0), (0, 1, 1), middle)
                            for _ in range(40)])
assert np.allclose(curved_parallel, (width - middle) * np.tan(theta),
                   rtol=1e-9)
assert np.ptp(curved_crossing) > 10.0

# Escaping fraction: count traced lines with uniformly spaced starts
count = 20000
starts = (np.arange(count) + 0.5) * width / count
traced = np.array([[hit_height(d, s) for s in starts]
                   for d in parallel_steepest])


def escaped(wall_height):
    return np.mean(traced > wall_height)


for wall_height in (50.0, 100.0, 140.0):
    predicted = 1 - wall_height / critical
    # counting on a finite grid of starts has a resolution of 1/count
    assert abs(escaped(wall_height) - predicted) < 2 / count
assert escaped(critical) == 0.0
assert escaped(0.99 * critical) > 0.0

# Neglected effects, one at a time
flare_deg = 2.0
flare = np.tan(np.radians(flare_deg))
flared = brentq(lambda z: z / np.tan(theta) - width - z * flare, 0, 1000)
assert abs(flared - critical / (1 - np.tan(theta) * flare)) < 1e-8

yaw_deg = 1.0
yaw = np.radians(yaw_deg)
turned_axis = np.cos(yaw) * across + np.sin(yaw) * along
misaligned = max(worst_height(d, width, turned_axis) for d in rising_110)
assert abs(misaligned - width / np.cos(np.pi / 4 + yaw)) < 1e-9

strain_in, strain_up = 0.002, -0.0015
deform = np.diag([1 + strain_in, 1 + strain_in, 1 + strain_up])
strained = max(worst_height(deform @ d) for d in parallel_steepest)
assert abs(strained - critical * (1 + strain_up) / (1 + strain_in)) < 1e-9

source_height = 20.0
raised = source_height + max(worst_parallel)

print(f"Trench width: {width:.0f} nm")
print(f"Trench length: {length:.0f} nm")
print(f"Plane angle theta: {np.degrees(theta):.4f} degrees")
print(f"cos(theta): {cos_theta:.5f}")
print(f"tan(theta), critical height/width: {np.tan(theta):.5f}")
print(f"Critical wall height: {critical:.2f} nm")
print(f"Same with rounded angle 54.7 degrees: "
      f"{width * np.tan(np.radians(54.7)):.2f} nm")
rightward = next(d for d in parallel_steepest if d @ across > 0)
for s in (0.0, 25.0, 50.0, 75.0):
    print(f"Wall-hit height, start x0 = {s:.0f} nm, rising to +x: "
          f"{hit_height(rightward, s):.2f} nm")
print(f"Curved paths from x0 = {middle:.0f} nm, planes with trench axis: "
      f"{curved_parallel.min():.2f} to {curved_parallel.max():.2f} nm")
print(f"Curved paths from x0 = {middle:.0f} nm, crossing planes: "
      f"{curved_crossing.min():.1f} to {curved_crossing.max():.1f} nm")
for wall_height in (50.0, 100.0, 140.0):
    print(f"Escaping fraction, wall {wall_height:.0f} nm: "
          f"{100 * escaped(wall_height):.1f} percent")
print(f"Escaping fraction at critical height: "
      f"{100 * escaped(critical):.1f} percent")
print(f"Worst height, all rising <110> lines: {max(all_110):.2f} nm")
print(f"Worst end-wall height, steepest lines on crossing planes: "
      f"{end_wall:.0f} nm")
print(f"Walls flared by {flare_deg:.0f} degrees: {flared:.2f} nm")
print(f"Trench misaligned by {yaw_deg:.0f} degree, <110> lines: "
      f"{misaligned:.2f} nm")
print(f"In-plane strain: {100 * strain_in:.2f} percent")
print(f"Vertical strain: {100 * strain_up:.2f} percent")
print(f"Critical height with this strain: {strained:.2f} nm")
print(f"Height of raised dislocation source: {source_height:.0f} nm")
print(f"Critical height with raised source: {raised:.2f} nm")
print("PASS")
```

Printed output:

```
Trench width: 100 nm
Trench length: 10000 nm
Plane angle theta: 54.7356 degrees
cos(theta): 0.57735
tan(theta), critical height/width: 1.41421
Critical wall height: 141.42 nm
Same with rounded angle 54.7 degrees: 141.24 nm
Wall-hit height, start x0 = 0 nm, rising to +x: 141.42 nm
Wall-hit height, start x0 = 25 nm, rising to +x: 106.07 nm
Wall-hit height, start x0 = 50 nm, rising to +x: 70.71 nm
Wall-hit height, start x0 = 75 nm, rising to +x: 35.36 nm
Curved paths from x0 = 50 nm, planes with trench axis: 70.71 to 70.71 nm
Curved paths from x0 = 50 nm, crossing planes: 20.1 to 200.5 nm
Escaping fraction, wall 50 nm: 64.6 percent
Escaping fraction, wall 100 nm: 29.3 percent
Escaping fraction, wall 140 nm: 1.0 percent
Escaping fraction at critical height: 0.0 percent
Worst height, all rising <110> lines: 141.42 nm
Worst end-wall height, steepest lines on crossing planes: 14142 nm
Walls flared by 2 degrees: 148.77 nm
Trench misaligned by 1 degree, <110> lines: 143.96 nm
In-plane strain: 0.20 percent
Vertical strain: -0.15 percent
Critical height with this strain: 140.93 nm
Height of raised dislocation source: 20 nm
Critical height with raised source: 161.42 nm
PASS
```
